# Why clean armchair–zigzag nanotube contacts tunnel weakly near the Dirac level: a numerical check

```python
"""Coherent tunnelling between parallel armchair and zigzag metallic nanotubes.

Result under test: the tunnelling matrix element of a clean contact is
    M = sum_pr w_pr F(D_pr),  D_pr = (kA + p GA) - (kZ + r GZ),
with GA, GZ the axial reciprocal vectors, w_pr the coupling per length taken
from the Fourier transform of the hopping, and F the transform of the contact
profile. Near the Dirac level every strongly coupled term has D far from zero,
so the transmission T = sum |M|^2/(hbar vA hbar vZ) does not grow with length.
Energies in eV from the Dirac level, lengths in nm, hv = dE/dk in eV nm.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants, sparse
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import erf

A_LAT = 0.246                  # graphene lattice constant
BOND = A_LAT / np.sqrt(3)
GAMMA = 2.7                    # hopping inside a tube
V_SIGMA, D_SIGMA = 0.48, 0.335  # sigma hopping and its reference distance
DECAY = 0.045                  # decay length of the hopping
WALL_GAP = 0.34
SOFT = 0.5                     # softness of the contact ends
MARGIN = 2.0                   # uncoupled length kept beyond each end
E_FERMI = -0.1


def make_tube(kind, n, turn=0.0, shift=0.0):
    j = np.arange(n)[:, None]
    if kind == "armchair":
        period, around = A_LAT, 3 * BOND * n
        y = 3 * BOND * j + BOND * np.array([0, 1, 1.5, 2.5])
        z = np.array([0, 0, A_LAT / 2, A_LAT / 2])
    else:
        period, around = 3 * BOND, A_LAT * n
        y = A_LAT * j + np.array([0, 0, A_LAT / 2, A_LAT / 2])
        z = BOND * np.array([0, 1, 1.5, 2.5])
    radius = around / (2 * np.pi)
    return SimpleNamespace(kind=kind, n=n, period=period, radius=radius,
                           angle=y.ravel() / radius + turn,
                           z=np.tile(z, n) + shift,
                           is_b=np.tile([False, True, False, True], n),
                           density=4 * n / period)


def atoms(tube, length):
    cells = np.arange(np.floor(-MARGIN / tube.period),
                      np.ceil((length + MARGIN) / tube.period))
    m = len(cells)
    return SimpleNamespace(z=(cells[:, None] * tube.period + tube.z).ravel(),
                           angle=np.tile(tube.angle, m),
                           is_b=np.tile(tube.is_b, m), cells=m)


def cell_blocks(tube):
    turn = tube.angle[:, None] - tube.angle[None, :]
    dy = tube.radius * ((turn + np.pi) % (2 * np.pi) - np.pi)
    dz = tube.z[:, None] - tube.z[None, :]
    inside = -GAMMA * (abs(np.hypot(dy, dz) - BOND) < 0.01)
    to_next = -GAMMA * (abs(np.hypot(dy, dz - tube.period) - BOND) < 0.01)
    return inside, to_next


def chain(tube, m):
    inside, to_next = cell_blocks(tube)
    up = sparse.kron(sparse.eye(m, k=1), to_next)
    return (sparse.kron(sparse.eye(m), inside) + up + up.T).tocsr()


def states(tube, energy, at):
    """Four massless states at this energy: amplitudes, k and signed hv."""
    waves, ks, hvs = [], [], []
    if tube.kind == "armchair":
        for sign in (1, -1):
            k0 = 2 / A_LAT * np.arccos((-energy / (GAMMA * sign) - 1) / 2)
            for k in (k0, -k0):
                waves.append(np.where(at.is_b, sign, 1) * np.exp(1j * k * at.z))
                ks.append(k)
                hvs.append(GAMMA * sign * A_LAT * np.sin(k * A_LAT / 2))
    else:
        k0 = 4 / (3 * BOND) * np.arcsin(abs(energy) / (2 * GAMMA))
        for mu in (2 * tube.n // 3, -2 * tube.n // 3):
            for k in (k0, -k0):
                h = np.exp(1j * k * BOND) - np.exp(-0.5j * k * BOND)
                ratio = -energy / GAMMA / h
                waves.append(np.where(at.is_b, ratio, 1)
                             * np.exp(1j * (k * at.z + mu * at.angle)))
                ks.append(k)
                hvs.append(np.sign(energy * k) * GAMMA * 1.5 * BOND
                           * np.cos(0.75 * k * BOND))
    return np.array(waves).T / np.sqrt(tube.density), np.array(ks), np.array(hvs)


def place(radius, at, second, distance=0.0):
    side = -1.0 if second else 1.0
    normal = np.stack([side * np.cos(at.angle), np.sin(at.angle),
                       np.zeros_like(at.angle)], axis=-1)
    position = radius * normal
    position[:, 0] += distance
    position[:, 2] = at.z
    return position, normal


def hopping(separation, normal_1, normal_2):
    d = np.sqrt((separation ** 2).sum(-1))
    along = ((normal_1 * separation).sum(-1)
             * (normal_2 * separation).sum(-1) / d ** 2)
    facing = (normal_1 * normal_2).sum(-1)
    return (V_SIGMA * np.exp(-(d - D_SIGMA) / DECAY) * along
            - GAMMA * np.exp(-(d - BOND) / DECAY) * (facing - along))


def coupling(one, two, length, cutoff=1.0, soft=SOFT):
    """Sparse matrix of all tube-to-tube hoppings in the contact."""
    at1, at2 = atoms(one, length), atoms(two, length)
    distance = one.radius + two.radius + WALL_GAP
    pos1, nor1 = place(one.radius, at1, False)
    pos2, nor2 = place(two.radius, at2, True, distance)
    pairs = cKDTree(pos1).sparse_distance_matrix(cKDTree(pos2), cutoff,
                                                 output_type="ndarray")
    i, j = pairs["i"], pairs["j"]
    mid = (at1.z[i] + at2.z[j]) / 2
    profile = (erf(mid / soft) - erf((mid - length) / soft)) / 2
    values = profile * hopping(pos2[j] - pos1[i], nor1[i], nor2[j])
    return sparse.csr_matrix((values, (i, j)), shape=(len(pos1), len(pos2)))


def first_order(one, two, length, energy, w):
    psi1, _, hv1 = states(one, energy, atoms(one, length))
    psi2, _, hv2 = states(two, energy, atoms(two, length))
    m = psi1.conj().T @ (w @ psi2)
    flux = abs(m) ** 2 / abs(np.outer(hv1, hv2))
    return flux[hv1 > 0].sum(), m


def umklapp_terms(one, two, energy):
    """Coupling per length w and mismatch for every state pair and p, r."""
    distance = one.radius + two.radius + WALL_GAP
    pos1, nor1 = place(one.radius, one, False)
    pos2, nor2 = place(two.radius, two, True, distance)
    u = np.linspace(-1.6, 1.6, 321)
    sep = np.repeat((pos2[None] - pos1[:, None])[:, :, None, :], len(u), axis=2)
    sep[..., 2] = u
    table = hopping(sep, nor1[:, None, None, :], nor2[None, :, None, :])
    shape, table = table.shape[:2], table.reshape(-1, len(u))
    psi1, k1, _ = states(one, energy, one)
    psi2, k2, _ = states(two, energy, two)
    g1, g2 = 2 * np.pi / one.period, 2 * np.pi / two.period
    terms = []
    for a in range(4):
        for b in range(4):
            for p in range(-3, 4):
                for r in range(-4, 5):
                    q1, q2 = k1[a] + p * g1, k2[b] + r * g2
                    transform = (table @ np.cos((q1 + q2) / 2 * u)) * (u[1] - u[0])
                    left = psi1[:, a].conj() * np.exp(1j * q1 * one.z)
                    right = psi2[:, b] * np.exp(-1j * q2 * two.z)
                    w = left @ transform.reshape(shape) @ right
                    w /= one.period * two.period
                    valley = int(np.sign(k1[a]))
                    terms.append((a, b, 2 * valley + 3 * p, r, q1 - q2, w))
    return terms


def profile_transform(d, length):
    return (length * np.sinc(d * length / (2 * np.pi))
            * np.exp(-0.5j * d * length - (d * SOFT) ** 2 / 4))


def lead_self_energy(inside, to_lead, energy):
    z = (energy + 1e-6j) * np.eye(len(inside))
    surface, bulk = inside.astype(complex), inside.astype(complex)
    out, back = to_lead.astype(complex), to_lead.T.astype(complex)
    for _ in range(32):
        g = np.linalg.inv(z - bulk)
        ogb, bgo = out @ g @ back, back @ g @ out
        surface, bulk = surface + ogb, bulk + ogb + bgo
        out, back = out @ g @ out, back @ g @ back
    return to_lead @ np.linalg.inv(z - surface) @ to_lead.T


def green_transmission(one, two, length, energy, w):
    """All orders: left lead of tube one into both leads of tube two."""
    at1, at2 = atoms(one, length), atoms(two, length)
    n1, n2 = len(at1.z), len(at2.z)
    h = sparse.bmat([[chain(one, at1.cells), w],
                     [w.T, chain(two, at2.cells)]]).tocoo()
    rows, cols, vals = [h.row], [h.col], [-h.data.astype(complex)]
    rows.append(np.arange(n1 + n2))
    cols.append(np.arange(n1 + n2))
    vals.append(np.full(n1 + n2, energy, complex))
    ends = []
    for tube, start, stop in ((one, 0, n1), (two, n1, n1 + n2)):
        inside, to_next = cell_blocks(tube)
        size = len(inside)
        for first, to_lead in ((start, to_next.T), (stop - size, to_next)):
            sigma = lead_self_energy(inside, to_lead, energy)
            sites = first + np.arange(size)
            rows.append(np.repeat(sites, size))
            cols.append(np.tile(sites, size))
            vals.append(-sigma.ravel())
            ends.append((sites, 1j * (sigma - sigma.conj().T)))
    order = np.argsort(np.concatenate([at1.z, at2.z]), kind="stable")
    rank = np.empty(n1 + n2, int)
    rank[order] = np.arange(n1 + n2)
    full = sparse.coo_matrix((np.concatenate(vals),
                              (rank[np.concatenate(rows)],
                               rank[np.concatenate(cols)])),
                             shape=(n1 + n2, n1 + n2)).tocsr().tocoo()
    band = int(abs(full.row - full.col).max())
    ab = np.zeros((2 * band + 1, n1 + n2), complex)
    ab[band + full.row - full.col, full.col] = full.data
    source, gamma_in = ends[0]
    rhs = np.zeros((n1 + n2, len(source)), complex)
    rhs[rank[source], np.arange(len(source))] = 1
    g = solve_banded((band, band), ab, rhs)
    total = 0.0
    for sites, gamma_out in ends[2:]:
        block = g[rank[sites]]
        total += np.trace(gamma_out @ block @ gamma_in @ block.conj().T).real
    return total


arm = make_tube("armchair", 10, turn=0.05, shift=0.03)
arm2 = make_tube("armchair", 10)
zig = make_tube("zigzag", 18)
hv = np.sqrt(3) / 2 * A_LAT * GAMMA
g_arm, g_zig = 2 * np.pi / arm.period, 2 * np.pi / zig.period

# The analytic states must solve the lattice Hamiltonian away from cut ends.
for tube in (arm, zig):
    at = atoms(tube, 4.0)
    psi, _, _ = states(tube, E_FERMI, at)
    error = chain(tube, at.cells) @ psi - E_FERMI * psi
    size = len(tube.z)
    assert abs(error[size:-size]).max() < 1e-10

# Explicit atom sums against the umklapp formula and its length-free bound.
terms = umklapp_terms(arm, zig, E_FERMI)
bound = np.zeros((4, 4))
for a, b, _, _, d, w in terms:
    bound[a, b] += abs(w) * 2 / abs(d) * np.exp(-(d * SOFT) ** 2 / 4)
_, _, hv_a = states(arm, E_FERMI, arm)
_, _, hv_z = states(zig, E_FERMI, zig)
t_bound = (bound ** 2 / abs(np.outer(hv_a, hv_z)))[hv_a > 0].sum()
t_az, t_aa, w_az = {}, {}, {}
formula_error = 0.0
for length in (10.0, 20.0, 40.0):
    w_az[length] = coupling(arm, zig, length)
    t_az[length], m = first_order(arm, zig, length, E_FERMI, w_az[length])
    predicted = np.zeros((4, 4), complex)
    for a, b, _, _, d, w in terms:
        predicted[a, b] += w * profile_transform(d, length)
    formula_error = max(formula_error, abs(m - predicted).max() / abs(m).max())
    assert t_az[length] < t_bound * 1.01
    t_aa[length], _ = first_order(arm, arm2, length, E_FERMI,
                                  coupling(arm, arm2, length))
assert formula_error < 5e-3
assert t_aa[40.0] / t_aa[10.0] > 8

# Coupling strength of successive near coincidences of the Dirac points.
families = []
for thirds, r0 in ((1, 0), (2, 1), (5, 3), (7, 4)):
    strength = max(abs(w) for _, _, t, r, _, w in terms
                   if abs(t) == thirds and np.sign(t) * r == r0)
    families.append((thirds, r0, abs(thirds * g_arm / 3 - r0 * g_zig), strength))
assert families[1][3] > 10 * families[2][3] > 10 * families[3][3]
assert families[1][2] > families[2][2] > families[3][2]

# Energy below the Dirac level at which the backward umklapp process (kZ > 0),
# the weaker one at E_FERMI, conserves momentum.
def closing(e):
    k_arm = 2 / A_LAT * np.arccos((e / GAMMA - 1) / 2)
    k_zig = 4 / (3 * BOND) * np.arcsin(e / (2 * GAMMA))
    return k_arm - g_zig - k_zig

e_res = brentq(closing, 0.1, 1.0)
scan = np.linspace(-0.76, -0.05, 143)
t_scan = [first_order(arm, zig, 20.0, e, w_az[20.0])[0] for e in scan]
e_peak = scan[int(np.argmax(t_scan))]
assert abs(e_peak + e_res) < 0.04
t_hole = first_order(arm, zig, 20.0, -e_res, w_az[20.0])[0]
t_electron = first_order(arm, zig, 20.0, e_res, w_az[20.0])[0]
assert t_hole > 5 * t_az[20.0]

# Lattice Green functions with open leads, at weak and at full coupling.
short = 8.0
w_short = coupling(arm, zig, short, cutoff=0.9)
born_short = first_order(arm, zig, short, E_FERMI, w_short)[0]
scaled = green_transmission(arm, zig, short, E_FERMI, 0.1 * w_short) / 0.01
full_az = green_transmission(arm, zig, short, E_FERMI, w_short)
full_res = green_transmission(arm, zig, short, -e_res, w_short)
full_aa = green_transmission(arm, arm2, short, E_FERMI,
                             coupling(arm, arm2, short, cutoff=0.9))
assert abs(scaled / born_short - 1) < 0.05
assert 1 / 3 < full_az / born_short < 3
assert full_res > 3 * full_az
assert full_aa > 30 * full_az

# Average over registries, so that no single alignment decides the comparison.
registry = ((0, 0), (0.1, 0.05), (0.2, 0.1), (0.3, 0.02), (0.4, 0.07), (0.5, 0.11))
mean_az, mean_aa = [], []
for turn, shift in registry:
    moved = make_tube("armchair", 10, turn, shift)
    for other, store in ((zig, mean_az), (arm2, mean_aa)):
        store.append(first_order(moved, other, 10.0, E_FERMI,
                                 coupling(moved, other, 10.0))[0])
assert np.mean(mean_aa) > 30 * np.mean(mean_az)

# Independent random scatter of every hopping breaks momentum conservation.
scatter, rng = 0.1, np.random.default_rng(7)
extra = {}
for length in (20.0, 40.0):
    extra[length] = (scatter ** 2 * (w_az[length].data ** 2).sum()
                     / (arm.density * zig.density)
                     * (1 / abs(np.outer(hv_a, hv_z)))[hv_a > 0].sum())
samples = []
for _ in range(60):
    noise = w_az[20.0].copy()
    noise.data = noise.data * scatter * rng.standard_normal(len(noise.data))
    samples.append(first_order(arm, zig, 20.0, E_FERMI, noise)[0])
assert abs(np.mean(samples) / extra[20.0] - 1) < 0.4  # sampling error of 60 draws

# Sizes of neglected effects and numerical convergence.
t_sharp = first_order(arm, zig, 20.0, E_FERMI,
                      coupling(arm, zig, 20.0, soft=0.2))[0]
t_wide = first_order(arm, zig, 20.0, E_FERMI,
                     coupling(arm, zig, 20.0, cutoff=1.2))[0]
cut_shift = abs(t_wide / t_az[20.0] - 1)
assert cut_shift < 0.02
kt = constants.k * 300 / constants.e
g0 = constants.physical_constants["conductance quantum"][0]

print(f"lattice constant {A_LAT} nm, tube hopping {GAMMA} eV")
print(f"sigma hopping {V_SIGMA} eV at {D_SIGMA} nm, decay {DECAY} nm")
print(f"wall gap {WALL_GAP} nm, end softness {SOFT} nm, Fermi level {E_FERMI} eV")
print(f"radius (10,10) {arm.radius:.3f} nm, (18,0) {zig.radius:.3f} nm")
print(f"hbar v = {hv:.4f} eV nm")
print(f"reciprocal vectors: armchair {g_arm:.3f}, zigzag {g_zig:.3f} 1/nm")
print("Dirac coincidences: QA/(GA/3), QZ/GZ, mismatch 1/nm, max |w| meV")
for thirds, r0, d, strength in families:
    print(f"  {thirds}  {r0}  {d:.3f}  {1e3 * strength:.3e}")
print(f"atom sum vs umklapp formula, largest relative error {formula_error:.1e}")
print("first-order T at the Fermi level: L nm, arm-zig, arm-arm")
for length in t_az:
    print(f"  {length:.0f}  {t_az[length]:.3e}  {t_aa[length]:.3e}")
print(f"length-independent bound on arm-zig T: {t_bound:.3e}")
print(f"registry mean at 10 nm: arm-zig {np.mean(mean_az):.3e}")
print(f"registry mean at 10 nm: arm-arm {np.mean(mean_aa):.3e}")
print(f"registry range arm-zig {min(mean_az):.2e} to {max(mean_az):.2e}")
print(f"registry range arm-arm {min(mean_aa):.2e} to {max(mean_aa):.2e}")
print(f"Green function, contact {short:.0f} nm:")
print(f"  arm-zig first order {born_short:.4e}")
print(f"  arm-zig from 0.1 coupling, rescaled {scaled:.4e}")
print(f"  arm-zig full coupling {full_az:.4e}")
print(f"  arm-arm full coupling {full_aa:.4e}")
print(f"  arm-zig full coupling at resonance {full_res:.4e}")
print(f"  arm-zig conductance {full_az * g0 * 1e9:.4f} nS")
print(f"  arm-arm conductance {full_aa * g0 * 1e9:.1f} nS")
print(f"resonance from momentum matching: {-e_res:.4f} eV")
print(f"resonance from energy scan at 20 nm: {e_peak:.4f} eV")
print(f"first-order T at 20 nm: hole resonance {t_hole:.3e}")
print(f"first-order T at 20 nm: same energy, electrons {t_electron:.3e}")
print(f"thermal energy at 300 K {kt:.4f} eV, kT/(hbar v) {kt / hv:.4f} 1/nm")
print(f"curvature gap scale, angle between orbitals only {GAMMA * (np.pi / 18) ** 2:.3f} eV")
print(f"arm-zig T at 20 nm with ends softened over 0.2 nm: {t_sharp:.3e}")
print(f"extra T from {100 * scatter:.0f}% hopping scatter, 20 nm: {extra[20.0]:.3e}")
print(f"  same, mean of 60 random samples: {np.mean(samples):.3e}")
print(f"  same scatter, 40 nm: {extra[40.0]:.3e}")
print(f"relative T shift, hopping cutoff 1.0 to 1.2 nm: {cut_shift:.1e}")
print("all tests passed")
```

Running it gives:

```
lattice constant 0.246 nm, tube hopping 2.7 eV
sigma hopping 0.48 eV at 0.335 nm, decay 0.045 nm
wall gap 0.34 nm, end softness 0.5 nm, Fermi level -0.1 eV
radius (10,10) 0.678 nm, (18,0) 0.705 nm
hbar v = 0.5752 eV nm
reciprocal vectors: armchair 25.541, zigzag 14.746 1/nm
Dirac coincidences: QA/(GA/3), QZ/GZ, mismatch 1/nm, max |w| meV
  1  0  8.514  1.173e+01
  2  1  2.281  8.263e+00
  5  3  1.670  3.261e-03
  7  4  0.611  2.829e-05
atom sum vs umklapp formula, largest relative error 1.1e-06
first-order T at the Fermi level: L nm, arm-zig, arm-arm
  10  1.381e-04  2.527e-01
  20  9.401e-05  9.785e-01
  40  1.758e-04  3.914e+00
length-independent bound on arm-zig T: 1.927e-04
registry mean at 10 nm: arm-zig 1.342e-04
registry mean at 10 nm: arm-arm 1.702e-01
registry range arm-zig 1.29e-04 to 1.38e-04
registry range arm-arm 8.05e-02 to 3.21e-01
Green function, contact 8 nm:
  arm-zig first order 3.2615e-05
  arm-zig from 0.1 coupling, rescaled 3.2616e-05
  arm-zig full coupling 3.2783e-05
  arm-arm full coupling 1.6203e-01
  arm-zig full coupling at resonance 2.0850e-03
  arm-zig conductance 2.5401 nS
  arm-arm conductance 12553.9 nS
resonance from momentum matching: -0.6670 eV
resonance from energy scan at 20 nm: -0.6650 eV
first-order T at 20 nm: hole resonance 1.217e-02
first-order T at 20 nm: same energy, electrons 1.541e-04
thermal energy at 300 K 0.0259 eV, kT/(hbar v) 0.0449 1/nm
curvature gap scale, angle between orbitals only 0.082 eV
arm-zig T at 20 nm with ends softened over 0.2 nm: 1.773e-04
extra T from 10% hopping scatter, 20 nm: 3.664e-04
  same, mean of 60 random samples: 3.580e-04
  same scatter, 40 nm: 7.402e-04
relative T shift, hopping cutoff 1.0 to 1.2 nm: 1.7e-06
all tests passed
```
